# Wannier bands, nested polarizations and corner charges of a π-flux lattice: a program that tests the result

```python
"""Benalcazar-Bernevig-Hughes pi-flux model: result under test.
h(k) = a1 G1 + a2 G2 + b1 G3 + b2 G4 with
a = (gx + lx cos kx, lx sin kx), b = (gy + ly cos ky, ly sin ky);
gx, gy: intracell hoppings; lx, ly: intercell hoppings (energy unit 1).
Claims: Wannier bands are +-(solid angle of a disk)/(4 pi) and gapped;
nested polarizations are 1/2 for weak intracell hopping; an open sample
cut between cells has four corner modes and corner charges tending to +-e/2
when BOTH intracell hoppings are weaker.  delta: small staggered site energy fixing the filling.
Electrons carry -e; the neutralizing background is +e/2 per site."""
import numpy as np
from scipy.integrate import dblquad

s0 = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])
G1, G2 = np.kron(sx, s0), np.kron(sy, s0)
G3, G4 = np.kron(sz, sx), np.kron(sz, sy)
TWO_PI = 2 * np.pi


def bloch(kx, ky, par):
    gx, gy, lx, ly = par
    kx, ky = np.broadcast_arrays(np.asarray(kx, float), np.asarray(ky, float))
    terms = [(gx + lx * np.cos(kx), G1), (lx * np.sin(kx), G2),
             (gy + ly * np.cos(ky), G3), (ly * np.sin(ky), G4)]
    return sum(c[..., None, None] * g for c, g in terms)


def wannier(par, axis, k_perp, n, start=0.0):
    """Wilson loop along axis (0: x, 1: y) from numerical eigenvectors.
    Returns the sorted Wannier centres and the Wannier states at start."""
    k = start + TWO_PI * np.arange(n) / n
    h = bloch(k, k_perp, par) if axis == 0 else bloch(k_perp, k, par)
    occ = np.linalg.eigh(h)[1][:, :, :2]
    links = np.conj(np.swapaxes(np.roll(occ, -1, axis=0), 1, 2)) @ occ
    loop = np.eye(2, dtype=complex)
    for link in links:
        loop = link @ loop
    left, _, right = np.linalg.svd(loop)
    val, vec = np.linalg.eig(left @ right)
    nu = np.angle(val) / TWO_PI
    order = np.argsort(nu)
    return nu[order], occ[0] @ vec[:, order]


def nested(par, axis, start, n=48):
    """Nested polarization (0 to 1/2) of the two Wannier bands."""
    states = np.array([wannier(par, axis, q, n, start)[1]
                       for q in TWO_PI * np.arange(n) / n])
    overlaps = np.sum(np.conj(np.roll(states, -1, axis=0)) * states, axis=1)
    return np.abs(np.angle(np.prod(overlaps, axis=0))) / TWO_PI


def disk_centre(offset, radius, height):
    """(solid angle of the disk seen from the origin) / (4 pi)."""
    def f(t, r):
        d2 = offset**2 + r**2 + 2 * offset * r * np.cos(t) + height**2
        return height * r / d2**1.5
    return dblquad(f, 0, radius, 0, TWO_PI, epsabs=1e-10)[0] / (4 * np.pi)


def lattice(par, cells, delta=0.0, periodic=False):
    """Real-space matrix, bond by bond; site (i, j), i, j < 2*cells."""
    gx, gy, lx, ly = par
    m = 2 * cells
    H = np.zeros((m, m, m, m))
    for i in range(m):
        for j in range(m):
            H[i, j, i, j] = delta * (-1)**(i + j)
            if i + 1 < m or periodic:
                t = gx if i % 2 == 0 else lx
                p = (i + 1) % m
                H[i, j, p, j] = H[p, j, i, j] = t
            if j + 1 < m or periodic:
                t = (-1)**i * (gy if j % 2 == 0 else ly)
                p = (j + 1) % m
                H[i, j, i, p] = H[i, p, i, j] = t
    return H


def solve(par, cells, delta):
    m = 2 * cells
    return np.linalg.eigh(lattice(par, cells, delta).reshape(m * m, m * m))


def quadrants(vec, cells):
    """Charges (units of e) of the four quadrants and the site charges."""
    m = 2 * cells
    filled = np.sum(vec[:, :m * m // 2]**2, axis=1).reshape(m, m)
    q = 0.5 - filled
    c = cells
    return np.array([q[:c, :c].sum(), q[c:, :c].sum(),
                     q[c:, c:].sum(), q[:c, c:].sum()]), q


def chain(g, l, cells):
    t = np.array([g if i % 2 == 0 else l for i in range(2 * cells - 1)])
    return np.linalg.eigh(np.diag(t, 1) + np.diag(t, -1))


# Model checks: flux, Bloch matrix from the bonds, band energies
gx, gy, lx, ly = par = (0.3, 0.4, 1.0, 1.0)
small = lattice(par, 6, periodic=True)
for i in range(11):
    for j in range(11):
        flux = (small[i, j, i+1, j] * small[i+1, j, i+1, j+1]
                * small[i+1, j+1, i, j+1] * small[i, j+1, i, j])
        assert flux < 0
kx, ky = TWO_PI / 6, 2 * TWO_PI / 6
from_cell0 = small.reshape((6, 2) * 4)[:, :, :, :, 0, :, 0, :]
h_real = np.einsum('X,Y,XaYbcd->abcd', np.exp(-1j * kx * np.arange(6)),
                   np.exp(-1j * ky * np.arange(6)), from_cell0).reshape(4, 4)
assert np.allclose(h_real, bloch(kx, ky, par), atol=1e-12)
energy = np.sqrt(gx**2 + lx**2 + 2 * gx * lx * np.cos(kx)
                 + gy**2 + ly**2 + 2 * gy * ly * np.cos(ky))
assert np.allclose(np.linalg.eigvalsh(h_real), energy * np.array([-1, -1, 1, 1]))
print(f"intracell hoppings gx, gy = {gx}, {gy}; intercell {lx} (energy unit)")
kgrid = TWO_PI * np.arange(40) / 40
bands = np.linalg.eigvalsh(bloch(kgrid[:, None], kgrid[None, :], par))
bulk_gap = bands[..., 2].min() - bands[..., 1].max()
assert abs(bulk_gap - 2 * np.hypot(lx - gx, ly - gy)) < 1e-10
print(f"bulk band gap = {bulk_gap:.5f} (energy unit)")

# Wannier bands against the solid angle of the disk
print("ky/pi, |b|, nu+ from Wilson loop, nu+ from solid angle:")
for ky in np.pi * np.array([0.0, 0.5, 0.8, 1.0]):
    b = np.array([gy + ly * np.cos(ky), ly * np.sin(ky)])
    size = np.linalg.norm(b)
    nu, w = wannier(par, 0, ky, 1200)
    expected = disk_centre(gx, lx, size)
    assert np.allclose(nu, [-expected, expected], atol=1e-5)
    S = 1j * G1 @ G2 @ (b[0] * G3 + b[1] * G4) / size
    sectors = np.real(np.diag(w.conj().T @ S @ w))
    assert np.allclose(np.abs(sectors), 1, atol=1e-8)
    assert abs(sectors.sum()) < 1e-8
    print(f"  {ky/np.pi:.1f}  {size:.5f}  {nu[1]:.5f}  {expected:.5f}")
strong_nu = wannier((1.5, gy, lx, ly), 0, 1.0, 1200)[0][1]
strong_b = np.hypot(gy + ly * np.cos(1.0), ly * np.sin(1.0))
assert abs(strong_nu - disk_centre(1.5, lx, strong_b)) < 1e-5
centred = wannier((0.0, gy, lx, ly), 0, np.pi, 1200)[0][1]
height = abs(ly - gy)
assert abs(centred - 0.5 * (1 - height / np.hypot(height, lx))) < 1e-5
print(f"nu+ at ky=pi if gx were 0: {centred:.5f}")
scan = np.array([wannier(par, 0, q, 400)[0][1] for q in kgrid])
assert np.argmin(scan) == 0 and np.argmax(scan) == 20
print(f"Wannier gap around 0: {2*scan.min():.4f}; "
      f"around 1/2: {1-2*scan.max():.4f} (cell lengths, all orbitals at the cell origin)")
for g, target in ((0.3, 0.5), (1.5, 0.0)):
    touch = abs(wannier((g, 1.0, 1.0, 1.0), 0, np.pi, 400)[0][1])
    assert abs(touch - target) < 1e-6
    print(f"closing at gy=1, ky=pi, gx={g}: |nu| = {touch:.4f}")

# Open sample without staggering: separable spectrum and four corner modes
cells = 14
E, V = solve(par, cells, 0.0)
ex, vx = chain(gx, lx, cells)
ey, vy = chain(gy, ly, cells)
pairs = np.sqrt(ex[:, None]**2 + ey[None, :]**2)
assert np.allclose(np.sort(np.abs(E)), np.sort(pairs.ravel()), atol=1e-11)
order = np.argsort(np.abs(E))
low = np.abs(E[order[:5]])
split_x = lx * (gx / lx)**cells * (1 - (gx / lx)**2)
split_y = ly * (gy / ly)**cells * (1 - (gy / ly)**2)
estimate = np.hypot(split_x, split_y)
assert np.allclose(low[:4], estimate, rtol=1e-6, atol=1e-13)
assert low[4] > min(abs(lx - gx), abs(ly - gy))
print(f"open sample: {cells} x {cells} cells, {len(E)} sites")
print(f"|E| of the four corner modes = {low[0]:.4e} to {low[3]:.4e}")
print(f"estimate from end-mode overlap = {estimate:.4e} (energy unit)")
print(f"next level |E| = {low[4]:.5f} (energy unit)")
density = np.sum(V[:, order[:4]]**2, axis=1).reshape(2*cells, 2*cells)
weight = density[:2, :2].sum()
cell_weight = (1 - (gx / lx)**2) * (1 - (gy / ly)**2)
assert abs(weight - cell_weight) < 1e-6
assert abs(density[2, 0] / density[0, 0] - (gx / lx)**2) < 1e-6
assert abs(density[0, 2] / density[0, 0] - (gy / ly)**2) < 1e-6
print(f"weight of one corner mode in its corner cell = {weight:.5f}")

# Corner charges: filled-state density against the separable trace formula
sign = (-1.0)**np.arange(cells)
half_x = sign @ vx[:cells]**2
half_y = sign @ vy[:cells]**2
deviation = {}
print("delta (energy unit), quadrant charges (e), going round:")
for delta in (0.02, 0.01, 0.001):
    vec = solve(par, cells, delta)[1]
    Q, site_charge = quadrants(vec, cells)
    formula = 0.5 * delta * half_x @ (1 / np.sqrt(pairs**2 + delta**2)) @ half_y
    assert abs(Q[0] - formula) < 1e-9
    assert np.allclose(Q, Q[0] * np.array([1, -1, 1, -1]), atol=1e-9)
    deviation[delta] = 0.5 - Q[0]
    print(f"  {delta:.3f}  " + "  ".join(f"{q:+.5f}" for q in Q))
assert abs(deviation[0.001]) < 3 * 0.001
assert abs(deviation[0.02] / deviation[0.01] - 2) < 0.05
print(f"(1/2 - Q)/delta at delta=0.01: {deviation[0.01]/0.01:.4f}")
corner_cell = site_charge[:2, :2].sum()
# non-zero modes change a cell by at most 2*delta/(lowest edge energy)
assert abs(corner_cell - 0.5 * cell_weight) < 2 * 0.001 / low[4]
print(f"charge in the corner cell at delta=0.001: {corner_cell:+.5f} e")
reverse = quadrants(solve(par, cells, -0.001)[1], cells)[0][0]
assert abs(reverse + 0.5) < 3 * 0.001
print(f"first quadrant with delta=-0.001: {reverse:+.5f} e")

# Sample cut between cells: both intracell hoppings must be weak
print("gx, gy, nested p_y, nested p_x, corner modes, charge (e) at delta=0.001:")
for g1, g2 in ((0.3, 0.4), (1.5, 0.4), (0.3, 1.6), (1.5, 1.6)):
    case = (g1, g2, 1.0, 1.0)
    p_y = np.array([nested(case, 0, start) for start in (0.0, 0.7)])
    p_x = np.array([nested(case, 1, start) for start in (0.0, 0.7)])
    assert np.allclose(p_y, 0.5 if g2 < 1 else 0.0, atol=1e-6)
    assert np.allclose(p_x, 0.5 if g1 < 1 else 0.0, atol=1e-6)
    levels, vec = solve(case, cells, 0.001)
    count = int(np.sum(np.abs(levels) < 0.05))
    charge = quadrants(vec, cells)[0][0]
    both_weak = g1 < 1 and g2 < 1
    assert count == (4 if both_weak else 0)
    assert abs(charge - (0.5 if both_weak else 0.0)) < 3 * 0.001
    print(f"  {g1}  {g2}  {p_y[0, 0]:.4f}  {p_x[0, 0]:.4f}  {count}  {charge:+.5f}")

print("all good")
```

It prints:

```
intracell hoppings gx, gy = 0.3, 0.4; intercell 1.0 (energy unit)
bulk band gap = 1.84391 (energy unit)
ky/pi, |b|, nu+ from Wilson loop, nu+ from solid angle:
  0.0  1.40000  0.09005  0.09005
  0.5  1.07703  0.12834  0.12834
  0.8  0.71609  0.20022  0.20022
  1.0  0.60000  0.23315  0.23315
nu+ at ky=pi if gx were 0: 0.24275
Wannier gap around 0: 0.1801; around 1/2: 0.5337 (cell lengths, all orbitals at the cell origin)
closing at gy=1, ky=pi, gx=0.3: |nu| = 0.5000
closing at gy=1, ky=pi, gx=1.5: |nu| = 0.0000
open sample: 14 x 14 cells, 784 sites
|E| of the four corner modes = 2.2553e-06 to 2.2553e-06
estimate from end-mode overlap = 2.2553e-06 (energy unit)
next level |E| = 0.61808 (energy unit)
weight of one corner mode in its corner cell = 0.76440
delta (energy unit), quadrant charges (e), going round:
  0.020  +0.48530  -0.48530  +0.48530  -0.48530
  0.010  +0.49265  -0.49265  +0.49265  -0.49265
  0.001  +0.49926  -0.49926  +0.49926  -0.49926
(1/2 - Q)/delta at delta=0.01: 0.7355
charge in the corner cell at delta=0.001: +0.38171 e
first quadrant with delta=-0.001: -0.49926 e
gx, gy, nested p_y, nested p_x, corner modes, charge (e) at delta=0.001:
  0.3  0.4  0.5000  0.5000  4  +0.49926
  1.5  0.4  0.5000  0.0000  0  +0.00009
  0.3  1.6  0.0000  0.5000  0  +0.00006
  1.5  1.6  0.0000  0.0000  0  +0.00001
all good
```
